# Choosing the field strength for a finite-field molecular dipole: test program

```python
"""Dipole of a molecule from its energies in a uniform field.

Result under test, with the Taylor convention
    E(F) = E0 - mu F - alpha F^2/2 - beta F^3/6 - gamma F^4/24 - delta F^5/120 ...
central difference  D(F) = -[E(F)-E(-F)]/(2F)  = mu + beta F^2/6 + ...
Richardson value    R(F) = [4 D(F) - D(2F)]/3  = mu - delta F^4/30 + ...

Model molecule: covalent state (energy 0, dipole 0) and ionic state
(energy GAP, dipole D_ION), coupled by -HOP.
Units: energy eV, field V/nm, dipole e nm, length nm.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

GAP, HOP, D_ION = 6.0, 4.0, 0.2
FIELD = 2.0


def hamiltonian(field, gap=GAP):
    return np.array([[0.0, -HOP], [-HOP, gap - D_ION * field]])


def energy(field, gap=GAP):
    return np.linalg.eigvalsh(hamiltonian(field, gap))[0]


def dipole_expectation(field, gap=GAP):
    vectors = np.linalg.eigh(hamiltonian(field, gap))[1]
    return D_ION * vectors[1, 0] ** 2


def central(energy_function, field):
    return -(energy_function(field) - energy_function(-field)) / (2 * field)


def richardson(energy_function, field):
    return (4 * central(energy_function, field)
            - central(energy_function, 2 * field)) / 3


def perturbation_energies(h_zero, dipole_matrix, highest=5):
    """Rayleigh-Schroedinger energies of H0 - F M, orders 0 to highest."""
    levels, states = np.linalg.eigh(h_zero)
    v = -states.T @ dipole_matrix @ states
    resolvent = np.zeros(len(levels))
    resolvent[1:] = 1 / (levels[1:] - levels[0])
    waves = [np.eye(len(levels))[0]]
    orders = [levels[0]]
    for n in range(1, highest + 1):
        orders.append(v[0] @ waves[n - 1])
        source = -v @ waves[n - 1]
        for k in range(1, n):
            source = source + orders[k] * waves[n - k]
        waves.append(resolvent * source)
    return orders


# --- closed formulas of the two-state molecule against perturbation theory
split = np.sqrt(GAP**2 + 4 * HOP**2)
mu = D_ION * (1 - GAP / split) / 2
alpha = 2 * HOP**2 * D_ION**2 / split**3
beta = 6 * HOP**2 * GAP * D_ION**3 / split**5
delta = 120 * HOP**2 * GAP * (GAP**2 - 3 * HOP**2) * D_ION**5 / split**9
series = perturbation_energies(hamiltonian(0.0), np.diag([0.0, D_ION]))
assert np.isclose(mu, -series[1], rtol=1e-10)
assert np.isclose(alpha, -2 * series[2], rtol=1e-10)
assert np.isclose(beta, -6 * series[3], rtol=1e-10)
assert np.isclose(delta, -120 * series[5], rtol=1e-9)
assert np.isclose(mu, dipole_expectation(0.0), rtol=1e-12)
for f in (-4.0, -2.0, 2.0, 4.0):
    x = GAP - D_ION * f
    assert abs(energy(f) - (x - np.sqrt(x*x + 4*HOP**2)) / 2) < 1e-12

# Levels meet at a complex field whose modulus is the convergence radius.
radius = split / D_ION
f_complex = (GAP + 2j * HOP) / D_ION
meeting = np.linalg.eigvals(hamiltonian(0.0).astype(complex)
                            - f_complex * np.diag([0.0, D_ION]))
assert abs(meeting[0] - meeting[1]) < 1e-5  # square-root rounding
assert np.isclose(abs(f_complex), radius)

# --- leading errors and their orders, energies from diagonalization
d_one, d_two = central(energy, FIELD), central(energy, 2 * FIELD)
rich = richardson(energy, FIELD)
bias_plain, bias_rich = d_one - mu, rich - mu
lead_plain, lead_rich = beta * FIELD**2 / 6, -delta * FIELD**4 / 30
assert abs(bias_plain / lead_plain - 1) < 0.01   # next Taylor term
assert abs(bias_rich / lead_rich - 1) < 0.03     # next Taylor term
ratio_plain = bias_plain / (central(energy, FIELD / 2) - mu)
ratio_rich = bias_rich / (richardson(energy, FIELD / 2) - mu)
assert abs(ratio_plain - 4) < 0.05 and abs(ratio_rich - 16) < 0.5
direct = -(8 * (energy(FIELD) - energy(-FIELD))
           - (energy(2*FIELD) - energy(-2*FIELD))) / (12 * FIELD)
assert abs(direct - rich) < 1e-13

# --- same laws for a six-state molecule without a closed formula
h_six = np.diag([0.0, 5.0, 7.0, 9.0, 12.0, 15.0])
index = np.arange(6)
m_six = 0.1 / (1 + abs(index[:, None] - index)) + np.diag(0.03 * index)
six = perturbation_energies(h_six, m_six)


def energy_six(field):
    return np.linalg.eigvalsh(h_six - field * m_six)[0]


f_six = 0.5
six_plain = (central(energy_six, f_six) + six[1]) / (-six[3] * f_six**2)
six_rich = (richardson(energy_six, f_six) + six[1]) / (4*six[5]*f_six**4)
assert abs(six_plain - 1) < 0.01
assert abs(six_rich - 1) < 0.05

# --- energy noise: worst case over all signs, then the best field
noise = 1e-6
points = (FIELD, -FIELD, 2 * FIELD, -2 * FIELD)
worst_plain = worst_rich = 0.0
for signs in itertools.product((-noise, noise), repeat=4):
    table = dict(zip(points, signs))
    worst_plain = max(worst_plain, abs(central(table.get, FIELD)))
    worst_rich = max(worst_rich, abs(richardson(table.get, FIELD)))
assert np.isclose(worst_plain, noise / FIELD)
assert np.isclose(worst_rich, 1.5 * noise / FIELD)
best_plain = (3 * noise / abs(beta)) ** (1 / 3)
best_rich = (45 * noise / (4 * abs(delta))) ** (1 / 5)
totals = []
for rule, factor, best in ((central, 1.0, best_plain),
                           (richardson, 1.5, best_rich)):
    trial = best * np.linspace(0.7, 1.3, 301)
    total = [abs(rule(energy, f) - mu) + factor * noise / f for f in trial]
    assert abs(trial[np.argmin(total)] / best - 1) < 0.02
    totals.append(min(total))
assert totals[1] < totals[0]

# --- moisture contribution to k, checked by a thermal orientation average
TEMPERATURE, DENSITY, K_DRY = 300.0, 1.0, 2.5
thermal = const.k * TEMPERATURE / const.e
eps0 = const.epsilon_0 * 1e-9 / const.e
k_orient = DENSITY * mu**2 / (3 * thermal * eps0)
k_electronic = DENSITY * alpha / (3 * eps0)
k_rise = k_orient + k_electronic
cosines, weights = np.polynomial.legendre.leggauss(40)


def thermal_k_rise(field):
    e = np.array([energy(field * c) for c in cosines])
    p = np.array([dipole_expectation(field * c) for c in cosines])
    boltzmann = weights * np.exp(-(e - e.min()) / thermal)
    mean = np.sum(boltzmann * p * cosines) / np.sum(boltzmann)
    return DENSITY * mean / (eps0 * field)


assert abs(thermal_k_rise(0.001) / k_rise - 1) < 1e-4
use_field = 0.1
saturation = thermal_k_rise(use_field) / k_rise - 1
k_error = DENSITY * (d_one**2 - mu**2) / (3 * thermal * eps0)
cm = (K_DRY - 1) / (K_DRY + 2) + k_rise / 3
k_rise_local = (1 + 2 * cm) / (1 - cm) - K_DRY

# --- neglected nuclear motion: rough stretching bond with a Morse curve
STIFF, MORSE_A, QUANTUM, GAP_SLOPE = 5000.0, 22.0, 0.45, 30.0
depth = STIFF / (2 * MORSE_A**2)


def morse(q):
    return depth * (1 - np.exp(-MORSE_A * q)) ** 2


def relaxed_energy(field):
    def total(q):
        gap = GAP + GAP_SLOPE * q
        return morse(q) + energy(field, gap) - energy(0.0, gap)
    return minimize_scalar(total, bounds=(-0.005, 0.005), method="bounded",
                           options={"xatol": 1e-9}).fun


relaxed_bias = central(relaxed_energy, FIELD) - mu
assert abs(richardson(relaxed_energy, FIELD) - mu) < 0.01 * bias_plain
q_grid = np.linspace(-0.04, 0.12, 801)
step = q_grid[1] - q_grid[0]
kinetic = QUANTUM**2 / STIFF / (2 * step**2)   # hbar^2/(2 m step^2)
level, wave = eigh_tridiagonal(2 * kinetic + morse(q_grid),
                               -kinetic * np.ones(len(q_grid) - 1),
                               select="i", select_range=(0, 0))
assert abs(level[0] - (QUANTUM/2 - QUANTUM**2/(16*depth))) < 1e-3
mu_bond = np.array([dipole_expectation(0.0, GAP + GAP_SLOPE * q)
                    for q in q_grid])
zero_point = wave[:, 0] ** 2 @ mu_bond - mu

# --- neglected field ionization: triangular barrier at the larger field
IONIZATION = 12.0
mass_factor = np.sqrt(2 * const.m_e * const.e) * 1e-9 / const.hbar
exit_point = IONIZATION / (2 * FIELD)
action = quad(lambda z: 2 * mass_factor * np.sqrt(
    max(IONIZATION - 2 * FIELD * z, 0.0)), 0, exit_point)[0]
action_formula = 4 * mass_factor * IONIZATION**1.5 / (3 * 2 * FIELD)
assert np.isclose(action, action_formula, rtol=1e-6)
BREAKDOWN = 0.8
debye = const.e * 1e-9 * const.c / 1e-21
bohr_nm = const.value("Bohr radius") * 1e9
hartree = const.value("Hartree energy in eV")

print(f"Ionic gap, coupling: {GAP:.1f}, {HOP:.1f} eV")
print(f"Ionic-state dipole: {D_ION:.2f} e nm")
print(f"Level splitting G: {split:.3f} eV")
print(f"Base field F: {FIELD:.1f} V/nm = {10*FIELD:.0f} MV/cm")
print(f"Convergence radius: {radius:.1f} V/nm")
for f in points:
    print(f"Energy at {f:+.0f} V/nm: {energy(f):.12f} eV")
print(f"Exact model dipole: {mu:.10f} e nm = {mu*debye:.5f} D")
print(f"alpha: {alpha:.5e} e nm^2/V")
print(f"beta: {beta:.5e} e nm^3/V^2")
print(f"beta in atomic units: {beta*hartree**2/bohr_nm**3:.0f}")
print(f"delta: {delta:.5e} e nm^5/V^4")
print(f"D(F): {d_one:.10f} e nm")
print(f"D(2F): {d_two:.10f} e nm")
print(f"Richardson R(F): {rich:.10f} e nm = {rich*debye:.5f} D")
print(f"Error of D(F): {bias_plain:.4e} e nm")
print(f"beta F^2/6: {lead_plain:.4e} e nm")
print(f"Relative error of D(F): {100*bias_plain/mu:.4f} %")
print(f"Error of R(F): {bias_rich:.4e} e nm")
print(f"-delta F^4/30: {lead_rich:.4e} e nm")
print(f"Error ratio D(F)/R(F): {bias_plain/bias_rich:.0f}")
print(f"Error ratio F to F/2, D: {ratio_plain:.3f}; R: {ratio_rich:.3f}")
print(f"Six states, error/leading term, D: {six_plain:.5f}")
print(f"Six states, error/leading term, R: {six_rich:.5f}")
print(f"Assumed energy noise: {noise:.1e} eV")
print(f"Worst noise error at F, D: {worst_plain:.2e} e nm")
print(f"Worst noise error at F, R: {worst_rich:.2e} e nm")
print(f"Best field, D: {best_plain:.3f} V/nm; R: {best_rich:.3f} V/nm")
print(f"Least total error, D: {totals[0]:.2e} e nm")
print(f"Least total error, R: {totals[1]:.2e} e nm")
print(f"Temperature: {TEMPERATURE:.0f} K; kT: {thermal:.5f} eV")
print(f"Water density: {DENSITY:.1f} nm^-3; dry k: {K_DRY:.1f}")
print(f"Rise of k, orientation: {k_orient:.4f}")
print(f"Rise of k, electronic (rotation locked): {k_electronic:.4f}")
print(f"Rise of k, total free rotation: {k_rise:.4f}")
print(f"Error in k from using D(F): {k_error:.2e}")
print(f"Rise of k with Clausius-Mossotti field: {k_rise_local:.3f}")
print(f"Saturation at {10*use_field:.0f} MV/cm: {100*saturation:.3f} %")
print(f"Rough bond stiffness: {STIFF:.0f} eV/nm^2")
print(f"Rough Morse exponent: {MORSE_A:.0f} nm^-1")
print(f"Rough bond quantum: {QUANTUM:.2f} eV")
print(f"Rough slope of gap with bond length: {GAP_SLOPE:.0f} eV/nm")
print(f"Error of D(F), nuclei relaxed: {relaxed_bias:.4e} e nm")
print(f"Zero-point shift of dipole: {zero_point:.3e} e nm")
print(f"Zero-point shift, relative: {100*zero_point/mu:.2f} %")
print(f"Rough ionization energy: {IONIZATION:.0f} eV")
print(f"log10 barrier transmission at 2F: {-action/np.log(10):.1f}")
print(f"Rough film breakdown field: {10*BREAKDOWN:.0f} MV/cm")
print(f"F over breakdown field: {FIELD/BREAKDOWN:.1f}")
print("OK")
```

It prints:

```
Ionic gap, coupling: 6.0, 4.0 eV
Ionic-state dipole: 0.20 e nm
Level splitting G: 10.000 eV
Base field F: 2.0 V/nm = 20 MV/cm
Convergence radius: 50.0 V/nm
Energy at +2 V/nm: -2.082622246293 eV
Energy at -2 V/nm: -1.922499389946 eV
Energy at +4 V/nm: -2.170744176751 eV
Energy at -4 V/nm: -1.849761899363 eV
Exact model dipole: 0.0400000000 e nm = 1.92128 D
alpha: 1.28000e-03 e nm^2/V
beta: 4.60800e-05 e nm^3/V^2
beta in atomic units: 230
delta: -4.42368e-08 e nm^5/V^4
D(F): 0.0400307141 e nm
D(2F): 0.0401227847 e nm
Richardson R(F): 0.0400000239 e nm = 1.92128 D
Error of D(F): 3.0714e-05 e nm
beta F^2/6: 3.0720e-05 e nm
Relative error of D(F): 0.0768 %
Error of R(F): 2.3891e-08 e nm
-delta F^4/30: 2.3593e-08 e nm
Error ratio D(F)/R(F): 1286
Error ratio F to F/2, D: 3.999; R: 16.151
Six states, error/leading term, D: 1.00008
Six states, error/leading term, R: 0.99972
Assumed energy noise: 1.0e-06 eV
Worst noise error at F, D: 5.00e-07 e nm
Worst noise error at F, R: 7.50e-07 e nm
Best field, D: 0.402 V/nm; R: 3.027 V/nm
Least total error, D: 3.73e-06 e nm
Least total error, R: 6.23e-07 e nm
Temperature: 300 K; kT: 0.02585 eV
Water density: 1.0 nm^-3; dry k: 2.5
Rise of k, orientation: 0.3733
Rise of k, electronic (rotation locked): 0.0077
Rise of k, total free rotation: 0.3810
Error in k from using D(F): 5.74e-04
Rise of k with Clausius-Mossotti field: 1.059
Saturation at 1 MV/cm: -0.143 %
Rough bond stiffness: 5000 eV/nm^2
Rough Morse exponent: 22 nm^-1
Rough bond quantum: 0.45 eV
Rough slope of gap with bond length: 30 eV/nm
Error of D(F), nuclei relaxed: 3.1236e-05 e nm
Zero-point shift of dipole: -2.646e-04 e nm
Zero-point shift, relative: -0.66 %
Rough ionization energy: 12 eV
log10 barrier transmission at 2F: -30.8
Rough film breakdown field: 8 MV/cm
F over breakdown field: 2.5
OK
```
